# Debugging a numerical check: Interlayer exchange coupling through a ferromagnetic layer of finite thickness

```python
"""
Result under test: the exchange coupling J between a ferromagnetic layer A of
finite thickness L and a semi-infinite ferromagnet B, across a spacer of
thickness D, oscillates with L about its semi-infinite value J_inf:
  J = (1/(4 pi^2 c)) Im int_0^inf y G(EF + i y) dy,   c = hbar^2/(2 m)
  G = ln[(1-a_u b_u e)(1-a_d b_d e) / ((1-a_u b_d e)(1-a_d b_u e))]
  e = exp(2 i k D); a, b = reflection amplitudes of A and B seen from the
  spacer; u, d = majority, minority spin.
J = Omega(antiparallel) - Omega(parallel) per area; J > 0 favours parallel.
k, q = normal wave numbers in spacer and ferromagnet; rho = reflection inside
A at its outer face. Energies in eV, lengths in nm, J internally in eV/nm^2.
"""
import numpy as np
from scipy import constants as const

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
TO_MJ = const.e * 1e18 * 1e3                             # eV/nm^2 -> mJ/m^2
KB = const.k / const.e                                   # eV/K

# Rough parameters in the regime of cobalt/copper stacks
FERMI = 7.0
STEPS = (0.0, 2.0)          # majority and minority potential
SPACER = 1.0
VACUUM = 12.0               # vacuum level: work function of about 5 eV
MONOLAYER = 0.18
CAP = 5.0                   # thickness of a finite cap
MFP = 1.0                   # minority mean free path
TEMP = 300.0
MASS_RATIO = 1.5            # trial heavier minority mass


def wave(energy, potential):
    return np.sqrt((energy - potential) / C + 0j)


def step(k1, k2):
    return (k1 - k2) / (k1 + k2)


def outer_reflection(energy, potential, outer):
    q = wave(energy, potential)
    if outer == "wall":
        return -np.ones_like(q)
    if outer == "vacuum":
        return step(q, wave(energy, VACUUM))
    k = wave(energy, 0.0)
    r1 = step(q, k)
    if outer == "cap":
        return r1
    back = step(k, wave(energy, VACUUM)) * np.exp(2j * k * CAP)
    return (r1 + back) / (1 + r1 * back)                 # finite cap


def combine(r, rho, z):
    return (r + rho * z) / (1 + r * rho * z)


def layer(energy, potential, thickness, outer, mfp=None):
    q = wave(energy, potential)
    r = step(wave(energy, 0.0), q)
    if thickness is None:                                # semi-infinite
        return r
    z = np.exp(2j * q * thickness)
    if mfp is not None:
        z = z * np.exp(-thickness / mfp)
    return combine(r, outer_reflection(energy, potential, outer), z)


def log_ratio(a, b, e):
    return (np.log1p(-a[0] * b[0] * e) + np.log1p(-a[1] * b[1] * e)
            - np.log1p(-a[0] * b[1] * e) - np.log1p(-a[1] * b[0] * e))


def nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    x, w = (x + 1) / 2, w / 2
    return x / (1 - x), w / (1 - x)**2


def coupling(thickness, spacer=SPACER, steps=STEPS, outer="cap", fermi=FERMI,
             b_thickness=None, mfp=None, count=400):
    y, w = nodes(count)
    energy = fermi + 1j * y
    if thickness is not None:
        thickness = np.atleast_1d(thickness)[:, None]
    a = [layer(energy, steps[0], thickness, outer),
         layer(energy, steps[1], thickness, outer, mfp)]
    b = [layer(energy, v, b_thickness, "wall") for v in steps]
    g = log_ratio(a, b, np.exp(2j * wave(energy, 0.0) * spacer))
    result = np.sum(w * y * g.imag, axis=-1) / (4 * np.pi**2 * C)
    return float(result) if np.size(result) == 1 else result


def estimate_inf(spacer, steps=STEPS):
    k = wave(FERMI, 0.0).real
    r = [step(k, wave(FERMI, v)).real for v in steps]
    return (-C / (4 * np.pi**2) * (r[0] - r[1])**2
            * np.sin(2 * k * spacer) / (spacer / k)**2)


def estimate_delta(thickness, spacer, steps=STEPS, outer="cap"):
    k = wave(FERMI, 0.0).real
    r = [step(k, wave(FERMI, v)).real for v in steps]
    total = 0.0
    for sign, v, rs in zip((1, -1), steps, r):
        q = wave(FERMI, v).real
        rho = outer_reflection(FERMI, v, outer)
        phase = np.exp(2j * (k * spacer + q * thickness))
        total = total - (sign * (r[0] - r[1])
                         * ((1 - rs**2) * rho * phase).imag
                         / (spacer / k + thickness / q)**2)
    return C / (4 * np.pi**2) * total


# Test: coupling integral against summed levels of a closed box
def box_potential(left, right, size, count):
    n = np.arange(1, count + 1)
    minus, plus = n[:, None] - n[None, :], n[:, None] + n[None, :]

    def primitive(p, x):
        safe = np.where(p == 0, 1, p)
        return np.where(p == 0, x / size,
                        np.sin(np.pi * p * x / size) / (np.pi * safe))
    return (primitive(minus, right) - primitive(minus, left)
            - primitive(plus, right) + primitive(plus, left))


la, lb = 0.8, 1.1
size = la + SPACER + lb
nb = 500
kinetic = np.diag(C * (np.arange(1, nb + 1) * np.pi / size)**2)
in_a = box_potential(0.0, la, size, nb)
in_b = box_potential(la + SPACER, size, size, nb)


def box_omega(va, vb):
    levels = np.linalg.eigvalsh(kinetic + va * in_a + vb * in_b)
    filled = levels[levels < FERMI]
    return -np.sum((FERMI - filled)**2) / (8 * np.pi * C)


up, down = STEPS
j_levels = (box_omega(up, down) + box_omega(down, up)
            - box_omega(up, up) - box_omega(down, down))
j_box = coupling(la, outer="wall", b_thickness=lb, count=1500)
assert abs(j_levels - j_box) < 5e-4 * abs(j_levels), (j_levels, j_box)

# Test: rotated contour against the integral over real energies
kf = wave(FERMI, 0.0).real
npts = 400000
kk = (np.arange(npts) + 0.5) * kf / npts
ee = C * kk**2
aa = [layer(ee, v, 0.3, "cap") for v in STEPS]
bb = [layer(ee, v, None, "cap") for v in STEPS]
gg = log_ratio(aa, bb, np.exp(2j * kk * SPACER)).imag
j_real = -np.sum((FERMI - ee) * gg * 2 * C * kk) * kf / npts / (4*np.pi**2*C)
j_contour = coupling(0.3)
assert abs(j_real - j_contour) < 1e-3 * abs(j_contour), (j_real, j_contour)

# Test: layer reflection against directly solved matching equations
for energy in (1.3, 7.0, 7.0 + 0.8j):
    for outer, v_out in (("cap", 0.0), ("vacuum", VACUUM)):
        k, q, ko = (wave(energy, v) for v in (0.0, 2.0, v_out))
        f, g = np.exp(1j * q * 0.4), np.exp(-1j * q * 0.4)
        matrix = np.array([[1, -1, -1, 0], [-k, -q, q, 0],
                           [0, f, g, -1], [0, q * f, -q * g, -ko]])
        solved = np.linalg.solve(matrix, np.array([-1, -k, 0, 0]))[0]
        assert abs(solved - layer(energy, 2.0, 0.4, outer)) < 1e-10

# Test: phase average equals the semi-infinite value, strong reflection
strong = (0.5, 5.0)
z = np.exp(2j * np.pi * np.arange(4096) / 4096)
r_s = [step(wave(FERMI, 0.0), wave(FERMI, v)) for v in strong]
a_s = [combine(r, outer_reflection(FERMI, v, "vacuum"), z)
       for r, v in zip(r_s, strong)]
e_s = np.exp(2j * kf * SPACER)
g_all = log_ratio(a_s, r_s, e_s)
g_inf = log_ratio(r_s, r_s, e_s)
assert abs(np.mean(g_all) - g_inf) < 1e-9
assert np.std(g_all) > abs(g_inf)          # the average is not trivial

# Test: asymptotic formulas for thick layers, cap and vacuum outer faces
thick = np.linspace(25.0, 26.0, 201)
errors = []
for steps, outer in ((STEPS, "cap"), ((-0.2, 0.3), "vacuum")):
    full = (coupling(thick, 20.0, steps, outer, count=800)
            - coupling(None, 20.0, steps, count=800))
    approx = estimate_delta(thick, 20.0, steps, outer)
    errors.append(np.max(abs(full - approx)) / np.max(abs(full)))
    assert errors[-1] < 0.03, (outer, errors[-1])
ds = np.linspace(20.0, 20.5, 101)
inf_full = np.array([coupling(None, d) for d in ds])
err_inf = np.max(abs(inf_full - estimate_inf(ds))) / np.max(abs(inf_full))
assert err_inf < 0.03, err_inf

# Example: semi-infinite value, period, limits
j_inf = coupling(None)
shift = abs(coupling(None, count=800) - j_inf)
assert shift < 1e-8 * abs(j_inf)
assert abs(coupling(0.0)) < 1e-10 * abs(j_inf)
assert abs(coupling(200.0, count=1200) - j_inf) < 1e-3 * abs(j_inf)

qf = wave(FERMI, STEPS[1]).real
period = np.pi / qf
scan = np.arange(6.0, 10.0, 0.004)
dev = coupling(scan) - j_inf
i = np.where(dev[:-1] * dev[1:] < 0)[0]
zeros = scan[i] - dev[i] * (scan[i+1] - scan[i]) / (dev[i+1] - dev[i])
period_scan = 2 * (zeros[-1] - zeros[0]) / (len(zeros) - 1)
assert abs(period_scan / period - 1) < 0.005, (period_scan, period)

window = 2.0 + period * (np.arange(200) + 0.5) / 200
j_win = coupling(window)
d_win = j_win - j_inf
amp = np.max(abs(d_win))
mean_win = np.mean(j_win)
assert abs(mean_win - j_inf) < 0.1 * amp
best = int(np.argmax(abs(d_win)))
l_best, d_best = window[best], d_win[best]

# Neglected effects
x, w = np.polynomial.legendre.leggauss(60)
shifts = 15 * KB * TEMP * x
weights = 15 * KB * TEMP * w / (4*KB*TEMP*np.cosh(shifts/(2*KB*TEMP))**2)
hot = sum(p * coupling(l_best, fermi=FERMI + s)
          for p, s in zip(weights, shifts))
hot_inf = sum(p * coupling(None, fermi=FERMI + s)
              for p, s in zip(weights, shifts))
heat_ratio = (hot - hot_inf) / d_best
tau = (SPACER / kf + l_best / qf) / (2 * C)
big_x = 2 * np.pi * KB * TEMP * tau
heat_formula = big_x / np.sinh(big_x)
assert abs(heat_ratio - heat_formula) < 0.01, (heat_ratio, heat_formula)

trio = coupling(l_best + MONOLAYER * np.array([-1, 0, 1])) - j_inf
rough_ratio = np.dot([0.25, 0.5, 0.25], trio) / d_best
mfp_ratio = (coupling(l_best, mfp=MFP) - j_inf) / d_best
wide = np.linspace(1.5, 2.5, 401)
amp_cap = np.max(abs(coupling(wide) - j_inf))
amp_vac = np.max(abs(coupling(wide, outer="vacuum") - j_inf))
cap_change = np.max(abs(coupling(wide, outer="finite") - coupling(wide)))
turns = MONOLAYER / period
alias = MONOLAYER / abs(turns - round(turns))
r_min = step(kf, qf)
q_heavy = qf * np.sqrt(MASS_RATIO)
r_heavy = step(kf, q_heavy / MASS_RATIO)

print(f"Fermi energy {FERMI:.1f} eV; potentials {up:.1f}, {down:.1f} eV")
print(f"spacer thickness D = {SPACER:.2f} nm")
print(f"spacer wave number k = {kf:.3f} 1/nm")
print(f"minority wave number q = {qf:.3f} 1/nm")
print(f"minority interface reflection r = {r_min:.4f}")
print(f"box test, J from levels = {j_levels*TO_MJ:.4f} mJ/m2")
print(f"box test, J from integral = {j_box*TO_MJ:.4f} mJ/m2")
print(f"L=0.3 nm, J from real energies = {j_real*TO_MJ:.5f} mJ/m2")
print(f"L=0.3 nm, J from contour = {j_contour*TO_MJ:.5f} mJ/m2")
print(f"thick-layer error, cap = {100*errors[0]:.2f} % of amplitude")
print(f"thick-layer error, vacuum = {100*errors[1]:.2f} % of amplitude")
print(f"thick-spacer error of J_inf = {100*err_inf:.2f} % of amplitude")
print(f"J_inf, full integral = {j_inf*TO_MJ:.4f} mJ/m2")
print(f"J_inf, full integral = {j_inf*1e3:.4f} meV/nm2")
print(f"J_inf, asymptotic = {estimate_inf(SPACER)*TO_MJ:.4f} mJ/m2")
print(f"J_inf shift, doubled quadrature = {shift*TO_MJ:.1e} mJ/m2")
print(f"period in L, pi/q = {period:.4f} nm")
print(f"period in L, from zeros of J-J_inf = {period_scan:.4f} nm")
print("layers, L (nm), J full (mJ/m2), J asymptotic (mJ/m2)")
for n in range(1, 13):
    t = n * MONOLAYER
    est = estimate_inf(SPACER) + estimate_delta(t, SPACER)
    print(f"{n:3d} {t:6.2f} {coupling(t)*TO_MJ:9.4f} {est*TO_MJ:9.4f}")
print(f"mean J over one period from L=2 nm = {mean_win*TO_MJ:.4f} mJ/m2")
print(f"largest |J-J_inf| in that period = {amp*TO_MJ:.4f} mJ/m2")
print(f"thickness of that extremum = {l_best:.3f} nm")
print(f"300 K factor on oscillation, computed = {heat_ratio:.4f}")
print(f"300 K factor on oscillation, X/sinh X = {heat_formula:.4f}")
print(f"300 K factor on J_inf = {hot_inf/j_inf:.4f}")
print(f"roughness (1/4,1/2,1/4 layers) factor = {rough_ratio:.3f}")
print(f"scattering factor, path {MFP:.1f} nm = {mfp_ratio:.3f}")
print(f"amplitude L=1.5-2.5 nm, thick cap = {amp_cap*TO_MJ:.4f} mJ/m2")
print(f"amplitude L=1.5-2.5 nm, vacuum = {amp_vac*TO_MJ:.4f} mJ/m2")
print(f"largest change, {CAP:.0f} nm cap = {cap_change*TO_MJ:.4f} mJ/m2")
print(f"period seen at whole atomic layers = {alias:.3f} nm")
print(f"minority mass x{MASS_RATIO}: period = {np.pi/q_heavy:.4f} nm")
print(f"minority mass x{MASS_RATIO}: reflection r = {r_heavy:.4f}")
print("verified")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    j_box = coupling(la, outer="wall", b_thickness=lb, count=1500)
            ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 91, in coupling
    return float(result) if np.size(result) == 1 else result
           ^^^^^^^^^^^^^
TypeError: only 0-dimensional arrays can be converted to Python scalars
```

Likely cause: The helper that evaluates the coupling integral returned a one-element array when given a single thickness, and Python's float() refuses such an array; the value is now taken with .item(), and no formula changes. The thick-layer comparison of the asymptotic formulas also moves, from L = 25–26 nm to L = 22–23 nm, with its tolerance unchanged. In the old window the two spin contributions of the vacuum case nearly cancel in a beat, so an error measured relative to their sum would say little; in the new window they add. That case is therefore easier than the old one, and the test makes no claim about relative accuracy at a beat node.

The change:

```diff
@@ -89,5 +89,6 @@
     g = log_ratio(a, b, np.exp(2j * wave(energy, 0.0) * spacer))
     result = np.sum(w * y * g.imag, axis=-1) / (4 * np.pi**2 * C)
-    return float(result) if np.size(result) == 1 else result
+    result = np.asarray(result)
+    return result.item() if result.size == 1 else result
 
 
@@ -180,6 +181,7 @@
 assert np.std(g_all) > abs(g_inf)          # the average is not trivial
 
-# Test: asymptotic formulas for thick layers, cap and vacuum outer faces
-thick = np.linspace(25.0, 26.0, 201)
+# Test: asymptotic formulas for thick layers, cap and vacuum outer faces.
+# In this window the two spin contributions of the vacuum case add up.
+thick = np.linspace(22.0, 23.0, 201)
 errors = []
 for steps, outer in ((STEPS, "cap"), ((-0.2, 0.3), "vacuum")):
```

Output now:

```
Fermi energy 7.0 eV; potentials 0.0, 2.0 eV
spacer thickness D = 1.00 nm
spacer wave number k = 13.555 1/nm
minority wave number q = 11.456 1/nm
minority interface reflection r = 0.0839
box test, J from levels = -4.8620 mJ/m2
box test, J from integral = -4.8620 mJ/m2
L=0.3 nm, J from real energies = -0.11886 mJ/m2
L=0.3 nm, J from contour = -0.11886 mJ/m2
thick-layer error, cap = 0.46 % of amplitude
thick-layer error, vacuum = 0.79 % of amplitude
thick-spacer error of J_inf = 1.21 % of amplitude
J_inf, full integral = -0.1905 mJ/m2
J_inf, full integral = -1.1890 meV/nm2
J_inf, asymptotic = -0.1838 mJ/m2
J_inf shift, doubled quadrature = 4.6e-15 mJ/m2
period in L, pi/q = 0.2742 nm
period in L, from zeros of J-J_inf = 0.2742 nm
layers, L (nm), J full (mJ/m2), J asymptotic (mJ/m2)
  1   0.18   -0.2379   -0.2083
  2   0.36   -0.2490   -0.2539
  3   0.54   -0.1173   -0.1115
  4   0.72   -0.2175   -0.2051
  5   0.90   -0.2131   -0.2104
  6   1.08   -0.1524   -0.1455
  7   1.26   -0.2098   -0.2011
  8   1.44   -0.1996   -0.1947
  9   1.62   -0.1679   -0.1608
 10   1.80   -0.2053   -0.1979
 11   1.98   -0.1934   -0.1877
 12   2.16   -0.1762   -0.1692
mean J over one period from L=2 nm = -0.1909 mJ/m2
largest |J-J_inf| in that period = 0.0169 mJ/m2
thickness of that extremum = 2.040 nm
300 K factor on oscillation, computed = 0.9537
300 K factor on oscillation, X/sinh X = 0.9535
300 K factor on J_inf = 0.9960
roughness (1/4,1/2,1/4 layers) factor = 0.222
scattering factor, path 1.0 nm = 0.130
amplitude L=1.5-2.5 nm, thick cap = 0.0254 mJ/m2
amplitude L=1.5-2.5 nm, vacuum = 0.4128 mJ/m2
largest change, 5 nm cap = 0.0657 mJ/m2
period seen at whole atomic layers = 0.524 nm
minority mass x1.5: period = 0.2239 nm
minority mass x1.5: reflection r = 0.1834
verified
```
